# The adiabatic-connection fluctuation-dissipation formula and the RPA correlation energy: a program that tests the result

```python
# Adiabatic-connection fluctuation-dissipation formula (Hartree atomic units).
# Exact: Exc = int_0^1 dl Wxc(l),
#        Wxc(l) = 1/2 sum_ij v_ij [ -(1/pi) int_0^inf dw chi_l(i,j;iw) - n_i delta_ij ],
#        chi_l = density response of H_l = T + l W + V_l, V_l keeping the density n fixed.
# RPA:   Ec = (1/2pi) int_0^inf dw Tr[ln(1 - chi0 v) + chi0 v] = (sum Omega - Tr A)/2.
# delta = KS gaps e_a - e_i, K = (ia|jb), g = spin channels (2 closed shell, 1 one spin),
# A = delta + gK, B = gK.  Systems: 4-site chain (exact), H2 and H (PBE, cc-pVTZ).
import numpy as np
from functools import reduce
from scipy.linalg import eigh, logm
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, fci

EV = physical_constants["Hartree energy in eV"][0]
def show(label, x, unit="Ha"):
    print(label + ": " + " ".join("%.6f" % y for y in np.atleast_1d(x)) + " " + unit)

x, w = np.polynomial.legendre.leggauss(64)
OM, WOM = 1.5*(1 + x)/(1 - x), w*3.0/(1 - x)**2       # frequency grid on (0, inf)
x, w = np.polynomial.legendre.leggauss(16)
LAM, WLAM = (1 + x)/2, w/2                            # coupling grid on (0, 1)

def ring_matrix(delta, K, g, om):
    d = np.sqrt(delta/(delta**2 + om**2))
    return 2*g*d[:, None]*K*d[None, :]
def integrand(delta, K, g, om):
    a = np.linalg.eigvalsh(ring_matrix(delta, K, g, om))
    return np.sum(np.log1p(a) - a)/(2*np.pi)
def ec_log(delta, K, g):
    return sum(wo*integrand(delta, K, g, om) for om, wo in zip(OM, WOM))
def ec_plasmon(delta, K, g):
    A, B = np.diag(delta) + g*K, g*K
    ev = np.linalg.eigvals(np.block([[A, B], [-B, -A]]))
    assert np.abs(ev.imag).max() < 1e-7               # no instability
    return 0.5*(np.sum(ev.real[ev.real > 0]) - np.trace(A))
def e2_direct(delta, K, g):
    return -0.5*g*g*np.sum(K**2/(delta[:, None] + delta[None, :]))

# ---------------- four-site chain, 2 up + 2 down electrons ----------------
L, t, U0 = 4, 1.0, 2.0
site = np.arange(L)
v = U0/np.sqrt(1.0 + (site[:, None] - site[None, :])**2)
vext = np.array([-1.0, 0.5, -0.5, 1.0])
assert np.linalg.eigvalsh(v).min() > 0
hop = -t*(np.eye(L, k=1) + np.eye(L, k=-1))
low, Z, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
c = [reduce(np.kron, [Z]*p + [low] + [I2]*(2*L - p - 1)) for p in range(2*L)]  # p=2*site+spin
occ = np.array([np.diag(cp.T @ cp) for cp in c]).T
keep = np.where((occ[:, 0::2].sum(1) == 2) & (occ[:, 1::2].sum(1) == 2))[0]
sec = np.ix_(keep, keep)
T = sum(hop[p//2, q//2]*c[p].T @ c[q] for p in range(2*L) for q in range(2*L)
        if p % 2 == q % 2)[sec]
W = sum(0.5*v[p//2, q//2]*c[p].T @ c[q].T @ c[q] @ c[p]
        for p in range(2*L) for q in range(2*L))[sec]
nop = occ[keep][:, 0::2] + occ[keep][:, 1::2]         # diagonal of n_i
W_dens = 0.5*np.einsum('mi,ij,mj->m', nop, v, nop) - 0.5*nop @ np.diag(v)
assert np.abs(W - np.diag(W_dens)).max() < 1e-12      # normal-ordering identity

def ground(lam, pot):
    H = T + lam*W + np.diag(nop @ pot)
    E, V = eigh(H)
    psi = V[:, 0]
    assert E[1] - E[0] > 1e-2
    return dict(H=H, E=E[0], psi=psi, pot=pot, n=nop.T @ psi**2, W=psi @ W @ psi,
                amp=V[:, 1:].T @ (nop*psi[:, None]), gap=E[1:] - E[0])
def chi(s, om):
    return -2*(s['amp'].T*(s['gap']/(s['gap']**2 + om**2))) @ s['amp']
def invert(lam, pot, target):
    s = ground(lam, pot)
    for _ in range(100):
        res = target - s['n']
        if np.abs(res).max() < 1e-11:
            return s
        step = np.linalg.pinv(chi(s, 0.0), rcond=1e-10) @ res
        for _ in range(30):
            trial = ground(lam, s['pot'] + step)
            if np.linalg.norm(target - trial['n']) < np.linalg.norm(res):
                break
            step = step/2
        s = trial
    raise RuntimeError("inversion failed")
def fluct(chifun):
    return -sum(wo*chifun(om) for om, wo in zip(OM, WOM))/np.pi
def wxc_fdt(chifun, n):
    return 0.5*np.sum(v*(fluct(chifun) - np.diag(n)))
def kick_response(rhs, kicked, dens, om, eps=1e-3):
    # Laplace transform of the real-time density change after a kick exp(-i eps n_j)
    out = []
    for e in (eps, -eps):
        y0 = np.concatenate([kicked(e), np.zeros(L, complex)])
        f = lambda tt, y: np.concatenate([rhs(y[:-L]), np.exp(-om*tt)*dens(y[:-L])])
        sol = solve_ivp(f, (0, 30/om), y0, method='DOP853', rtol=1e-11, atol=1e-13)
        out.append(sol.y[-L:, -1].real)
    return (out[0] - out[1])/(2*eps)

s1 = ground(1.0, vext)
n = s1['n']
UH = 0.5*n @ v @ n
Hs = s1['H'] - s1['E']*np.eye(len(keep))
rt = kick_response(lambda y: -1j*(Hs @ y), lambda e: np.exp(-1j*e*nop[:, 0])*s1['psi'],
                   lambda y: nop.T @ np.abs(y)**2, 1.0)
assert np.abs(rt - chi(s1, 1.0)[:, 0]).max() < 1e-5   # O(eps^2) plus ODE error / eps
cov = (nop.T*s1['psi']**2) @ nop - np.outer(n, n)
S1 = fluct(lambda om: chi(s1, om))
assert np.abs(S1 - cov).max() < 1e-9                  # fluctuation-dissipation
hole_sum = ((S1 - np.diag(n))/n[:, None]).sum(1)
assert np.abs(hole_sum + 1).max() < 1e-9

states, pot = [None]*len(LAM), vext
for k in np.argsort(-LAM):
    states[k] = invert(LAM[k], pot, n)
    pot = states[k]['pot']
s0 = invert(0.0, pot, n)
wxc = np.array([wxc_fdt(lambda om: chi(s, om), n) for s in states])
assert np.abs(wxc - np.array([s['W'] - UH for s in states])).max() < 1e-9
assert np.all(np.diff(wxc) < 0)
exc_acfd = WLAM @ wxc

hks = hop + np.diag(s0['pot'])
e, C = eigh(hks)
Co, Cv = C[:, :2], C[:, 2:]
gam = Co @ Co.T
assert np.abs(2*np.diag(gam) - n).max() < 1e-9
Ts = 2*np.sum(gam*hop)
exc_def = s1['E'] - Ts - vext @ n - UH
assert abs(exc_acfd - exc_def) < 1e-8                 # exact ACFD formula
h = 1e-3
mid = invert(0.5, states[8]['pot'], n)
F = lambda lam: (lambda s: s['E'] - s['pot'] @ n)(invert(lam, mid['pot'], n))
dF = (F(0.5 + h) - F(0.5 - h))/(2*h)
assert abs(dF - mid['W']) < 1e-6                      # Hellmann-Feynman at fixed density
naive = sum(wl*ground(l, vext)['W'] for l, wl in zip(LAM, WLAM)) - UH
excess = Ts + vext @ n - ground(0.0, vext)['E']
assert abs(naive - exc_def - excess) < 1e-8 and excess > 1e-3

P = np.einsum('ri,ra->ria', Co, Cv).reshape(L, -1)
delta = (e[None, 2:] - e[:2, None]).ravel()
K = P.T @ v @ P
chi0 = lambda om: -4*(P*(delta/(delta**2 + om**2))) @ P.T
assert max(np.abs(chi0(om) - chi(s0, om)).max() for om in (0.0, 0.7, 3.0)) < 1e-9
Ex = -np.sum(v*gam**2)
assert abs(wxc_fdt(chi0, n) - Ex) < 1e-9              # l = 0 gives exact exchange
chi_rpa = lambda lam, om: np.linalg.solve(np.eye(L) - lam*chi0(om) @ v, chi0(om))
dens = lambda y: 2*np.sum(np.abs(y.reshape(L, 2))**2, 1)
tdh = lambda y: (-1j*(hks + 0.6*np.diag(v @ (dens(y) - n))) @ y.reshape(L, 2)).ravel()
rt_h = kick_response(tdh, lambda ep: (np.exp(-1j*ep*(site == 0))[:, None]*Co).ravel(),
                     dens, 1.0)
assert np.abs(rt_h - chi_rpa(0.6, 1.0)[:, 0]).max() < 1e-5   # time-dependent Hartree
ec_dyson = sum(wl*(wxc_fdt(lambda om: chi_rpa(l, om), n) - Ex) for l, wl in zip(LAM, WLAM))
ec_logm = sum(wo*np.trace(logm(np.eye(L) - chi0(om) @ v) + chi0(om) @ v).real
              for om, wo in zip(OM, WOM))/(2*np.pi)
ec_pl = ec_plasmon(delta, K, 2)
assert max(abs(ec_dyson - ec_logm), abs(ec_pl - ec_logm),
           abs(ec_log(delta, K, 2) - ec_logm)) < 1e-9
e2d = e2_direct(delta, K, 2)
lead = (ec_log(delta, h*K, 2) + ec_log(delta, -h*K, 2))/(2*h*h)
assert abs(lead/e2d - 1) < 1e-5 and e2d < ec_logm < 0
K4 = K.reshape(2, 2, 2, 2)
e2x = np.sum(K*K4.transpose(0, 3, 2, 1).reshape(4, 4)/(delta[:, None] + delta[None, :]))
sig = (Co.T @ (-v*gam) @ Cv).ravel()/np.sqrt(delta)   # Fock exchange, weighted
loc = P.T/np.sqrt(delta)[:, None]
vx = np.linalg.lstsq(loc, sig, rcond=1e-10)[0]        # exchange-only OEP
e2s = -2*np.sum((sig - loc @ vx)**2)
slope = (invert(h, s0['pot'], n)['W'] - invert(-h, s0['pot'], n)['W'])/(2*h)
assert abs(slope - 2*(e2d + e2x + e2s)) < 1e-6        # Goerling-Levy slope

show("chain t, U0", [t, U0]); show("v_ij first row", v[0]); show("v_ext", vext)
show("density", n, "electrons"); show("v_s (zero mean)", s0['pot'])
show("KS eigenvalues", e); show("E ground", s1['E']); show("Ts", Ts)
show("sum v_ext n", vext @ n); show("U Hartree", UH)
show("chi_1(i,0;i1) spectral", chi(s1, 1.0)[:, 0], "1/Ha")
show("chi_1(i,0;i1) real time", rt, "1/Ha")
show("chi_RPA l=0.6 (i,0;i1) Dyson", chi_rpa(0.6, 1.0)[:, 0], "1/Ha")
show("chi_RPA l=0.6 (i,0;i1) TD Hartree", rt_h, "1/Ha")
show("hole sums", hole_sum, "electrons")
show("dF/dl and <W> at l=0.5", [dF, mid['W']])
show("Wxc at l=0, 0.5, 1", [s0['W'] - UH, mid['W'] - UH, s1['W'] - UH])
show("Exc definition, ACFD", [exc_def, exc_acfd])
show("fixed-v_ext integral, its excess", [naive, excess])
show("Ex, exact Ec, Tc", [Ex, exc_def - Ex, s1['psi'] @ T @ s1['psi'] - Ts])
show("Ec RPA Dyson, logm, plasmon", [ec_dyson, ec_logm, ec_pl])
show("E2 direct, exchange, singles", [e2d, e2x, e2s])
show("dWxc/dl at 0: numeric, 2*GL2", [slope, 2*(e2d + e2x + e2s)])

# ---------------- H2 and H, PBE orbitals, cc-pVTZ ----------------
def run(mf):
    mf.chkfile, mf.conv_tol = None, 1e-10
    mf.kernel()
    assert mf.converged
    return mf
def pair_data(mol, Cm, em, nocc):
    eri = mol.intor('int2e')
    o, u = Cm[:, :nocc], Cm[:, nocc:]
    Km = np.einsum('pqrs,pi,qa,rj,sb->iajb', eri, o, u, o, u, optimize=True)
    d = (em[None, nocc:] - em[:nocc, None]).ravel()
    return d, Km.reshape(d.size, d.size), eri, np.einsum('pi,qa->pqia', o, u)

R = 1.4
mol = gto.M(atom='H 0 0 0; H 0 0 %f' % R, unit='Bohr', basis='cc-pvtz', verbose=0)
ks = run(dft.RKS(mol, xc='pbe'))
d2, K2, eri, pairs = pair_data(mol, ks.mo_coeff, ks.mo_energy, 1)
nao = mol.nao
ec2, ec2_pl = ec_log(d2, K2, 2), ec_plasmon(d2, K2, 2)
val, vec = eigh(eri.reshape(nao*nao, nao*nao))
good = val > 1e-10
B = pairs.reshape(nao*nao, -1).T @ (vec[:, good]*np.sqrt(val[good]))
ec2_aux = 0.0
for om, wo in zip(OM, WOM):                           # Pi = v^(1/2) chi0 v^(1/2), AO-pair space
    Pi = -4*(B.T*(d2/(d2**2 + om**2))) @ B
    ec2_aux += wo*(np.linalg.slogdet(np.eye(len(Pi)) - Pi)[1] + np.trace(Pi))/(2*np.pi)
def wc_rpa(lam):
    tot = 0.0
    for om, wo in zip(OM, WOM):
        M = ring_matrix(d2, K2, 2, om)
        tot += wo*np.trace(np.linalg.solve(np.eye(len(M)) + lam*M, M) - M)
    return tot/(2*np.pi)
ec2_lam = sum(wl*wc_rpa(l) for l, wl in zip(LAM, WLAM))
assert max(abs(ec2 - ec2_pl), abs(ec2 - ec2_aux), abs(ec2 - ec2_lam)) < 1e-8
assert e2_direct(d2, K2, 2) < ec2 < 0
ratio = integrand(d2, K2, 2, 500.0)/integrand(d2, K2, 2, 1000.0)
assert abs(ratio/16 - 1) < 0.01                       # w^-4 tail
hf = run(scf.RHF(mol))
dm = ks.make_rdm1()
e_exx = hf.energy_tot(dm=dm)
ex2 = -0.25*np.einsum('pqrs,pr,qs->', eri, dm, dm)
e_fci = fci.FCI(hf).kernel()[0]
assert e_exx + ec2 < e_fci < hf.e_tot                 # RPA overcorrelates here

atom = gto.M(atom='H 0 0 0', basis='cc-pvtz', spin=1, verbose=0)
uks = run(dft.UKS(atom, xc='pbe'))
d1, K1, _, _ = pair_data(atom, uks.mo_coeff[0], uks.mo_energy[0], 1)
ec1 = ec_log(d1, K1, 1)
assert abs(ec1 - ec_plasmon(d1, K1, 1)) < 1e-8 and ec1 < -1e-3   # self-correlation

show("H2 bond length", R, "bohr")
print("H2 basis functions, occupied-virtual pairs: %d %d" % (nao, d2.size))
show("PBE HOMO, LUMO, largest gap", [ks.mo_energy[0], ks.mo_energy[1], d2.max()])
for om in (0.0, 1.0, 4.0):
    a = np.sort(np.linalg.eigvalsh(ring_matrix(d2, K2, 2, om)))[::-1]
    show("w=%.0f Ha top a_k, sum a, sum ln(1+a)" % om,
         list(a[:3]) + [a.sum(), np.log1p(a).sum()], "(pure)")
    show("w=%.0f Ha integrand with 1/2pi" % om, integrand(d2, K2, 2, om), "(pure)")
show("tail ratio w=500/1000 Ha", ratio, "(pure)")
show("Wc RPA at l=0.5, 1", [wc_rpa(0.5), wc_rpa(1.0)])
show("Tc RPA = Ec - Wc(1)", ec2 - wc_rpa(1.0))
show("H2 Ec RPA log, plasmon, AO-pair, l-quad", [ec2, ec2_pl, ec2_aux, ec2_lam])
show("H2 Ec RPA", ec2*EV, "eV")
show("H2 E2 direct", e2_direct(d2, K2, 2))
show("H2 Ex, Exc RPA", [ex2, ex2 + ec2])
show("E EXX at PBE, E RPA total", [e_exx, e_exx + ec2])
show("E HF, E FCI", [hf.e_tot, e_fci])
show("E FCI - E EXX, E RPA - E FCI", [e_fci - e_exx, e_exx + ec2 - e_fci])
show("H atom Ec RPA", ec1); show("H atom Ec RPA", ec1*EV, "eV")
print("checks complete")
```

It prints:

```
chain t, U0: 1.000000 2.000000 Ha
v_ij first row: 2.000000 1.414214 0.894427 0.632456 Ha
v_ext: -1.000000 0.500000 -0.500000 1.000000 Ha
density: 1.728284 0.396979 1.305364 0.569374 electrons
v_s (zero mean): -0.909550 1.068118 -0.393149 0.234581 Ha
KS eigenvalues: -1.651791 -1.027884 0.706410 1.973265 Ha
E ground: 1.753958 Ha
Ts: -3.831772 Ha
sum v_ext n: -1.613103 Ha
U Hartree: 10.769337 Ha
chi_1(i,0;i1) spectral: -0.143592 0.117019 -0.007450 0.034022 1/Ha
chi_1(i,0;i1) real time: -0.143592 0.117019 -0.007450 0.034022 1/Ha
chi_RPA l=0.6 (i,0;i1) Dyson: -0.141498 0.110166 -0.002103 0.033435 1/Ha
chi_RPA l=0.6 (i,0;i1) TD Hartree: -0.141498 0.110166 -0.002103 0.033435 1/Ha
hole sums: -1.000000 -1.000000 -1.000000 -1.000000 electrons
dF/dl and <W> at l=0.5: 7.198321 7.198321 Ha
Wxc at l=0, 0.5, 1: -3.551021 -3.571016 -3.587922 Ha
Exc definition, ACFD: -3.570503 -3.570503 Ha
fixed-v_ext integral, its excess: -3.409827 0.160676 Ha
Ex, exact Ec, Tc: -3.551021 -0.019483 0.017418 Ha
Ec RPA Dyson, logm, plasmon: -0.030556 -0.030556 -0.030556 Ha
E2 direct, exchange, singles: -0.036282 0.016841 -0.002359 Ha
dWxc/dl at 0: numeric, 2*GL2: -0.043601 -0.043601 Ha
H2 bond length: 1.400000 bohr
H2 basis functions, occupied-virtual pairs: 28 27
PBE HOMO, LUMO, largest gap: -0.381217 0.043199 6.837723 Ha
w=0 Ha top a_k, sum a, sum ln(1+a): 1.019872 0.583780 0.439628 3.615370 2.983089 (pure)
w=0 Ha integrand with 1/2pi: -0.100631 (pure)
w=1 Ha top a_k, sum a, sum ln(1+a): 0.318153 0.236606 0.211805 1.849257 1.720936 (pure)
w=1 Ha integrand with 1/2pi: -0.020423 (pure)
w=4 Ha top a_k, sum a, sum ln(1+a): 0.056441 0.054824 0.047829 0.529920 0.521476 (pure)
w=4 Ha integrand with 1/2pi: -0.001344 (pure)
tail ratio w=500/1000 Ha: 15.997977 (pure)
Wc RPA at l=0.5, 1: -0.078951 -0.136545 Ha
Tc RPA = Ec - Wc(1): 0.061071 Ha
H2 Ec RPA log, plasmon, AO-pair, l-quad: -0.075474 -0.075474 -0.075474 -0.075474 Ha
H2 Ec RPA: -2.053742 eV
H2 E2 direct: -0.095965 Ha
H2 Ex, Exc RPA: -0.656971 -0.732445 Ha
E EXX at PBE, E RPA total: -1.132183 -1.207657 Ha
E HF, E FCI: -1.132961 -1.172335 Ha
E FCI - E EXX, E RPA - E FCI: -0.040152 -0.035322 Ha
H atom Ec RPA: -0.018249 Ha
H atom Ec RPA: -0.496580 eV
checks complete
```
